# Why hcp bands pair up over the whole hexagonal zone face: test program

```python
"""
Result under test: without spin-orbit coupling, every band of an hcp crystal is
paired over the whole hexagonal face kz = pi/c, for any strength of the potential,
because A = (complex conjugation)(screw) keeps k there and has A^2 = -1.
The vanishing (0001) Fourier coefficient alone does not give this.

Symbols: a, c lattice constants (nm); G = (h,k,l) reciprocal-lattice indices;
V[h,k,l] Fourier coefficients of the potential (eV); energies in eV;
wave a = (kappa, +pi/c), wave b = (kappa, -pi/c); delta = inequality of the two atoms.
k points are given in units of the reciprocal basis vectors.
"""
import numpy as np
from scipy import constants as sc

# ---------- model parameters ----------
a, c = 0.32, 0.52                 # nm
valence = 2                       # electrons per atom
core_radius = 0.075               # nm, empty-core radius
cutoff = 150.0                    # eV, plane-wave cutoff
delta = 0.1                       # relative inequality of the atoms in the control
zeta = 5e-3                       # eV, rough p-shell spin-orbit strength
orbital_width = 0.12              # nm, Gaussian width of the p orbital
temperature = 300.0               # K
scattering_time = 20e-15          # s, rough

h2m = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # eV nm^2
e2_eps0 = sc.e / sc.epsilon_0 * 1e9                # eV nm
direct = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
recip = 2 * np.pi * np.linalg.inv(direct).T        # rows are b1, b2, b3
volume = np.linalg.det(direct)
density = 2 * valence / volume
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
e_fermi = h2m * k_fermi**2
k_screen = np.sqrt(1.5 * density * e2_eps0 / e_fermi)
tau = np.array([1 / 3, 2 / 3, 1 / 4])

# ---------- Fourier coefficients on a periodic index mesh ----------
half = 18
size = 2 * half + 1
signed = (np.arange(size) + half) % size - half    # index -> signed integer
mesh = np.stack(np.meshgrid(signed, signed, signed, indexing="ij"), axis=-1)
q_mesh = np.linalg.norm(mesh @ recip, axis=-1)
form = (-valence * e2_eps0 / (volume / 2) * np.cos(q_mesh * core_radius)
        / (q_mesh**2 + k_screen**2))
form[0, 0, 0] = 0.0                                # energy zero


def crystal(strength_1, strength_2, form_factor):
    """Potential of atoms at +tau and -tau with given relative strengths."""
    phase = 2 * np.pi * (mesh @ tau)
    return form_factor * 0.5 * (strength_1 * np.exp(-1j * phase)
                                + strength_2 * np.exp(1j * phase))


G_all = np.array([(h, k, l) for h in range(-6, 7) for k in range(-6, 7)
                  for l in range(-8, 9)])


def basis(k_frac, e_cut=cutoff):
    waves = (G_all + np.array(k_frac)) @ recip
    kinetic = h2m * np.sum(waves**2, axis=1)
    keep = np.round(kinetic, 7) < e_cut
    return G_all[keep], waves[keep], kinetic[keep]


def potential_matrix(G, V):
    d = G[:, None, :] - G[None, :, :]
    return V[d[..., 0], d[..., 1], d[..., 2]]


def levels(k_frac, V, e_cut=cutoff):
    G, _, kinetic = basis(k_frac, e_cut)
    return np.linalg.eigvalsh(potential_matrix(G, V) + np.diag(kinetic))


V_hcp = crystal(1, 1, form)
point = (0.30, 0.10, 0.5)                          # general point of the face

# ---------- pairing of all bands over the whole face ----------
worst_pair = 0.0
for x in np.arange(5) / 5 + 0.03:
    for y in np.arange(5) / 5 + 0.07:
        E = levels((x, y, 0.5), V_hcp)
        assert len(E) % 2 == 0
        worst_pair = max(worst_pair, np.max(np.abs(E[1::2] - E[0::2])))
assert worst_pair < 1e-9
E_point = levels(point, V_hcp)
cut_change = abs(E_point[0] - levels(point, V_hcp, 250.0)[0])
assert cut_change < 0.05
assert E_point[2] - E_point[1] > 0.1               # pairs are distinct levels

# off the face at this (x, y) the two bands separate, close to the free-electron
# value; on the vertical line through H they stay equal
E_off = levels((0.30, 0.10, 0.45), V_hcp)
split_off = E_off[1] - E_off[0]
split_free = h2m * (2 * np.pi / c)**2 * (0.55**2 - 0.45**2)
assert abs(split_off / split_free - 1) < 0.2

# ---------- the antiunitary operator in the plane-wave basis ----------
G, waves, kinetic = basis(point)
index = {tuple(g): i for i, g in enumerate(G)}
W = potential_matrix(G, V_hcp)
H = W + np.diag(kinetic)
U_anti = np.zeros_like(H)
for (h, k, l), i in index.items():
    U_anti[index[(h, k, -l - 1)], i] = np.exp(1j * np.pi * (l + 0.5))
assert np.allclose(H @ U_anti, U_anti @ H.conj(), atol=1e-10)
assert np.allclose(U_anti @ U_anti.conj(), -np.eye(len(G)), atol=1e-12)

# ---------- detours from wave a to wave b ----------
ia, ib = index[(0, 0, 0)], index[(0, 0, -1)]
rest = np.array([i for i in range(len(G)) if i not in (ia, ib)])
E0 = kinetic[ia]
assert abs(E0 - kinetic[ib]) < 1e-10
resolvent = 1 / (E0 - kinetic[rest])
paths = (W[ia, rest] * W[rest, ib] * resolvent).real
top = int(np.argmax(np.abs(paths)))
G_top = G[rest[top]]
G_partner = np.array([G_top[0], G_top[1], -G_top[2] - 1])
partner = int(np.where(rest == index[tuple(G_partner)])[0][0])
assert abs(paths[top]) > 1e-5
assert abs(paths[top] + paths[partner]) < 1e-12
net2, gross2 = abs(paths.sum()), np.abs(paths).sum()
Wq = W[np.ix_(rest, rest)]
left, right = W[ia, rest] * resolvent, resolvent * W[rest, ib]
net3 = abs(left @ Wq @ right)
gross3 = np.abs(left) @ np.abs(Wq) @ np.abs(right)
assert net2 < 1e-11 and net3 < 1e-11 and gross3 > 1e-5

# full effective coupling at the exact energy
pair = np.array([ia, ib])
E1 = E_point[0]
Hq = H[np.ix_(rest, rest)]
U_eff = W[np.ix_(pair, pair)] + W[np.ix_(pair, rest)] @ np.linalg.solve(
    E1 * np.eye(len(rest)) - Hq, W[np.ix_(rest, pair)])
assert abs(U_eff[0, 1]) < 1e-10 and abs(U_eff[0, 0] - U_eff[1, 1]) < 1e-10
assert abs(E0 + U_eff[0, 0].real - E1) < 1e-8

# ---------- random strong potential: screw kept, inversion absent ----------
rng = np.random.default_rng(4)
raw = rng.normal(size=(size,) * 3) + 1j * rng.normal(size=(size,) * 3)
neg = (-np.arange(size)) % size
real_field = raw + raw[neg][:, neg][:, :, neg].conj()
V_random = 0.5 * (real_field + (-1.0)**np.abs(signed) * real_field[neg][:, neg])
V_random[0, 0, 0] = 0
assert np.max(np.abs(V_random.imag)) > 0.5         # no inversion centre at origin
E_random = levels(point, V_random)
random_pair = np.max(np.abs(E_random[1::2] - E_random[0::2]))
assert random_pair < 1e-9
random_shift = E_random[0] - E0
assert abs(random_shift) > 0.5                     # the potential is strong

# ---------- control: screw broken, with and without the (0001) coefficient ----------
V_unequal = crystal(1 + delta, 1 - delta, form)
gap_first = np.diff(levels(point, V_unequal)[:2])[0]
form_cut = form.copy()
form_cut[0, 0, 1] = form_cut[0, 0, -1] = 0
V_control = crystal(1 + delta, 1 - delta, form_cut)
gap_control = np.diff(levels(point, V_control)[:2])[0]
Wc = potential_matrix(G, V_control)
F = potential_matrix(G, form_cut)
M_matrix = np.sum(Wc[ia, rest] * Wc[rest, ib] * resolvent)
M_formula = -1j * delta * np.sum(F[ia, rest] * F[rest, ib] * resolvent)
assert abs(M_matrix - M_formula) < 1e-11
scale = 0.01                                       # weak limit isolates second order
gap_weak = np.diff(levels(point, scale * V_control)[:2])[0]
weak_ratio = gap_weak / (2 * abs(M_formula) * scale**2)
assert abs(weak_ratio - 1) < 0.03
assert gap_control > 1e-4

# ---------- control: screw kept, time reversal broken ----------
kz = waves[:, 2]
H_magnetic = H + 0.2 * W * (kz[:, None] + kz[None, :]) / (2 * np.pi / c)
gap_magnetic = np.diff(np.linalg.eigvalsh(H_magnetic)[:2])[0]
assert gap_magnetic > 1e-4

# ---------- neglected spin-orbit coupling ----------
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]


def spin_orbit_split(k_frac):
    """Splitting of the lowest four spin states, and the residual in each pair."""
    Gs, Ks, kin = basis(k_frac)
    H0 = potential_matrix(Gs, V_hcp) + np.diag(kin)
    s = orbital_width
    radial = (4 * np.pi)**0.75 * s**1.5 * np.exp(-np.sum(Ks**2, axis=1) * s**2 / 2)
    d = Gs[:, None, :] - Gs[None, :, :]
    sites = 2 * np.cos(2 * np.pi * (d @ tau))
    common = -1j * zeta * s**2 / volume * np.outer(radial, radial) * sites
    cross = np.cross(Ks[:, None, :], Ks[None, :, :])
    full = np.kron(np.eye(2), H0)
    for i in range(3):
        full = full + np.kron(pauli[i], common * cross[..., i])
    E = np.linalg.eigvalsh(full)
    return E[2] - E[0], max(abs(E[1] - E[0]), abs(E[3] - E[2]))


so_point, kramers = spin_orbit_split(point)
so_AL, _ = spin_orbit_split((0.3, 0.0, 0.5))
so_AH = [spin_orbit_split((t / 3, t / 3, 0.5))[0] for t in (0.25, 0.5, 0.75, 0.9)]
assert kramers < 1e-9 and so_point > 1e-6 and so_AL < 1e-9
so_max = max(so_AH + [so_point])
breakdown = sc.m_e * (so_max * sc.e)**2 / (sc.hbar * sc.e * e_fermi * sc.e)
thermal = sc.k * temperature / sc.e
width = sc.hbar / scattering_time / sc.e

# ---------- output ----------
print(f"a = {a} nm, c = {c} nm, core radius = {core_radius} nm")
print(f"valence = {valence} per atom, cutoff = {cutoff:.0f} eV, waves = {len(G)}")
print(f"cell volume = {volume:.5f} nm^3, density = {density:.2f} nm^-3")
print(f"free-electron Fermi energy = {e_fermi:.3f} eV")
print(f"screening wave number = {k_screen:.2f} nm^-1")
print(f"pi/c = {np.pi / c:.3f} nm^-1")
for g in [(0, 0, 1), (1, 0, 0), (0, 0, 2), (1, 0, 1)]:
    print(f"(h,k,l)={g}: form factor {form[g]:.4f} eV, V_G {V_hcp[g].real:.4f} eV")
print(f"face point in b1,b2,b3 units: {point}")
print(f"free energy of waves a and b = {E0:.4f} eV")
print("lowest four levels there (eV):", np.round(E_point[:4], 4))
print(f"shift of lowest level for cutoff 250 eV = {cut_change * 1e3:.2f} meV")
print(f"largest splitting in any pair, 25 face points = {worst_pair:.1e} eV")
for name, kp in [("A", (0, 0, .5)), ("L", (.5, 0, .5)), ("H", (1/3, 1/3, .5))]:
    print(f"bands 1,2 at {name} (eV):", np.round(levels(kp, V_hcp)[:2], 4))
print(f"splitting below the face point, at kz = 0.9 pi/c = {split_off:.4f} eV, free {split_free:.4f} eV")
print(f"largest detour via G = {G_top.tolist()}: {paths[top] * 1e3:.4f} meV")
print(f"its partner via G = {G_partner.tolist()}: {paths[partner] * 1e3:.4f} meV")
print(f"order 2: sum of |paths| {gross2 * 1e3:.3f} meV, net {net2 * 1e3:.1e} meV")
print(f"order 3: sum of |paths| {gross3 * 1e3:.3f} meV, net {net3 * 1e3:.1e} meV")
print(f"effective coupling U_aa = {U_eff[0, 0].real:.4f} eV")
print(f"effective coupling |U_ab| = {abs(U_eff[0, 1]):.1e} eV")
print(f"random potential: lowest level shifted by {random_shift:.2f} eV")
print(f"random potential: largest pair splitting {random_pair:.1e} eV")
print(f"unequal atoms, delta = {delta}: gap = {gap_first * 1e3:.2f} meV")
print(f"same, (0001) coefficient deleted: gap = {gap_control * 1e3:.3f} meV")
print(f"second-order formula 2|M| = {2 * abs(M_formula) * 1e3:.3f} meV")
print(f"gap/formula with potential times {scale} = {weak_ratio:.4f}")
print(f"time reversal broken, screw kept: gap = {gap_magnetic * 1e3:.3f} meV")
print(f"spin-orbit strength = {zeta * 1e3:.1f} meV, width = {orbital_width} nm")
print(f"spin-orbit splitting at the face point = {so_point * 1e3:.4f} meV")
print(f"spin-orbit splitting on A-L = {so_AL * 1e3:.1e} meV")
print("on A-H at 0.25, 0.5, 0.75, 0.9 of the way (meV):",
      np.round(np.array(so_AH) * 1e3, 4))
print(f"largest sampled splitting = {so_max * 1e3:.4f} meV")
print(f"rough breakdown field for it = {breakdown * 1e3:.3g} mT")
print(f"kT at {temperature:.0f} K = {thermal * 1e3:.2f} meV")
print(f"hbar/scattering time ({scattering_time * 1e15:.0f} fs) = {width * 1e3:.1f} meV")
print("tests ok")
```

It prints:

```
a = 0.32 nm, c = 0.52 nm, core radius = 0.075 nm
valence = 2 per atom, cutoff = 150 eV, waves = 190
cell volume = 0.04611 nm^3, density = 86.74 nm^-3
free-electron Fermi energy = 7.145 eV
screening wave number = 18.15 nm^-1
pi/c = 6.042 nm^-1
(h,k,l)=(0, 0, 1): form factor -2.0357 eV, V_G -0.0000 eV
(h,k,l)=(1, 0, 0): form factor 0.2405 eV, V_G -0.1203 eV
(h,k,l)=(0, 0, 2): form factor 0.4112 eV, V_G -0.4112 eV
(h,k,l)=(1, 0, 1): form factor 0.5529 eV, V_G -0.4788 eV
face point in b1,b2,b3 units: (0.3, 0.1, 0.5)
free energy of waves a and b = 3.9367 eV
lowest four levels there (eV): [3.5776 3.5776 9.4144 9.4144]
shift of lowest level for cutoff 250 eV = 14.76 meV
largest splitting in any pair, 25 face points = 8.3e-13 eV
bands 1,2 at A (eV): [1.0552 1.0552]
bands 1,2 at L (eV): [5.6604 5.6604]
bands 1,2 at H (eV): [7.1116 7.1116]
splitting below the face point, at kz = 0.9 pi/c = 0.5494 eV, free 0.5563 eV
largest detour via G = [-1, 0, 1]: -12.2669 meV
its partner via G = [-1, 0, -2]: 12.2669 meV
order 2: sum of |paths| 265.666 meV, net 5.8e-14 meV
order 3: sum of |paths| 260.992 meV, net 4.6e-14 meV
effective coupling U_aa = -0.3591 eV
effective coupling |U_ab| = 1.6e-16 eV
random potential: lowest level shifted by -6.69 eV
random potential: largest pair splitting 4.1e-13 eV
unequal atoms, delta = 0.1: gap = 499.80 meV
same, (0001) coefficient deleted: gap = 102.921 meV
second-order formula 2|M| = 180.367 meV
gap/formula with potential times 0.01 = 0.9921
time reversal broken, screw kept: gap = 178.456 meV
spin-orbit strength = 5.0 meV, width = 0.12 nm
spin-orbit splitting at the face point = 0.1174 meV
spin-orbit splitting on A-L = 3.5e-10 meV
on A-H at 0.25, 0.5, 0.75, 0.9 of the way (meV): [0.0099 0.0825 0.352  1.1698]
largest sampled splitting = 1.1698 meV
rough breakdown field for it = 1.65 mT
kT at 300 K = 25.85 meV
hbar/scattering time (20 fs) = 32.9 meV
tests ok
```
